Dear colleague,

An atom of the diamond structure with four saturated $sp^3$ bonds pays the promotion energy $\varepsilon_p-\varepsilon_s$ and gains the bond energy $4|h|$, where $h$ is the integral between two hybrids that face each other across a bond. Here is that balance as a problem for you, followed by my solution.

## The problem

Take a static diamond lattice with bond length $d$. Each atom has four valence electrons and the orbitals $s,p_x,p_y,p_z$, and the whole basis is orthonormal. The electrons are independent and at zero temperature, and hopping is restricted to nearest neighbours. The on-site energies $\varepsilon_s$ and $\varepsilon_p$ are the same in the crystal as in the free atom. I write $\Delta=\varepsilon_p-\varepsilon_s$ and measure energies per atom from the free $s^2p^2$ atom, whose energy is $2\varepsilon_s+2\varepsilon_p$.

For neighbours 1 and 2, let the orbitals $p_1$ and $p_2$ both point along the axis from 1 to 2. My signs for the Slater–Koster integrals are

$$\langle s_1|H|s_2\rangle=V_{ss\sigma},\qquad \langle s_1|H|p_2\rangle=-\langle p_1|H|s_2\rangle=V_{sp\sigma},\qquad \langle p_1|H|p_2\rangle=V_{pp\sigma}.$$

They follow Harrison's scaling, with $m_e$ the electron mass:

$$V_{ll'\sigma}=\eta_{ll'\sigma}\,\frac{\hbar^2}{m_e d^2}.$$

The data are these.

| Quantity | Value | Status |
|---|---|---|
| Equilibrium bond length $d_0$ | 1.55 Å | assumed |
| Splitting $\Delta$ | 8.5 eV | assumed |
| $\eta_{ss\sigma}$ | −1.32 | assumed |
| $\eta_{sp\sigma}$ | 1.42 | assumed |
| $\eta_{pp\sigma}$ | 2.22 | assumed |
| $C_{11}$ of diamond | 1079 GPa | compiled value at 300 K (Ioffe Institute) |
| $C_{12}$ of diamond | 124 GPa | compiled value at 300 K (Ioffe Institute) |

Take the two elastic constants as those of the static lattice. Every energy below rests on the assumed parameters and is therefore a result of the model.

**(a)** Construct the $sp^3$ hybrids and find the integral $h$ between two facing hybrids.

**(b)** Put two electrons into the bonding orbital of every bond, which defines the saturated state. Find its promotion energy, its bond energy and the bond length at which they cancel.

**(c)** Add a repulsion $\phi_0(d_0/d)^n$ per bond. Fix $\phi_0$ and $n$ from equilibrium at $d_0$ and from the bulk modulus, and find the cohesive energy of the saturated state.

**(d)** Keep $h$ as the sole coupling between hybrids on different atoms. Find how far the ground state of this reduced model lies below the saturated state at $d_0$, and how its promotion energy changes.

## The two energies

Let $\rho$ be the one-electron density matrix, summed over spin, of a crystal of $N$ atoms. The electronic energy per atom is $\mathrm{Tr}(\rho H)/N$. Its on-site part is $N_s\varepsilon_s+N_p\varepsilon_p$, where the occupations per atom obey $N_s+N_p=4$. Subtracting the energy of the free atom leaves $W=E_{\rm prom}+E_{\rm bond}$, with

$$E_{\rm prom}=(N_s-2)\,\varepsilon_s+(N_p-2)\,\varepsilon_p=(N_p-2)\,\Delta, \tag{1}$$

$$E_{\rm bond}=\frac1N\sum_{\mu,\nu}{}'\rho_{\mu\nu}H_{\nu\mu}. \tag{2}$$

The prime restricts the sum to ordered pairs of orbitals on different atoms.

## (a) The hybrids and their bond integral

The four unit vectors $\mathbf n_j$ from an atom to its neighbours sum to zero and satisfy $\mathbf n_j\cdot\mathbf n_l=-1/3$ for $j\ne l$. With $|p_{\mathbf n}\rangle$ the $p$ orbital that points along $\mathbf n$, define

$$|t_j\rangle=\tfrac12\left(|s\rangle+\sqrt3\,|p_{\mathbf n_j}\rangle\right).$$

The overlaps are $(1+3\,\mathbf n_j\cdot\mathbf n_l)/4=\delta_{jl}$, so the hybrids are orthonormal, and $|s\rangle=\frac12\sum_j|t_j\rangle$. On one atom the matrix elements are $(\varepsilon_s+3\,\mathbf n_j\cdot\mathbf n_l\,\varepsilon_p)/4$. The diagonal and off-diagonal ones are thus

$$\varepsilon_h=\frac{\varepsilon_s+3\varepsilon_p}{4},\qquad \langle t_j|H|t_l\rangle=-\frac{\Delta}{4}\quad(j\neq l).$$

Across a bond, the hybrid of atom 1 points along the axis and that of atom 2 against it:

$$|t\rangle=\tfrac12\left(|s_1\rangle+\sqrt3\,|p_1\rangle\right),\qquad |t'\rangle=\tfrac12\left(|s_2\rangle-\sqrt3\,|p_2\rangle\right).$$

In $\langle t|H|t'\rangle$ each of the two mixed terms equals $-\sqrt3\,V_{sp\sigma}/4$. One takes its minus sign from the hybrid $t'$, the other from $\langle p_1|H|s_2\rangle$. Hence

$$h=\frac{V_{ss\sigma}-2\sqrt3\,V_{sp\sigma}-3V_{pp\sigma}}{4}. \tag{3}$$

Neither hybrid contains a $p$ orbital perpendicular to the axis, so you need no value for $V_{pp\pi}$.

With $\hbar^2/m_e$ = 7.620 eV Å², the energy scale at $d_0$ is $\hbar^2/(m_ed_0^2)$ = 3.172 eV. The three integrals and their shares in (3) follow.

| Integral | Value (eV) | Weight in $h$ | Contribution (eV) |
|---|---|---|---|
| $V_{ss\sigma}$ | -4.19 | $1/4$ | -1.05 |
| $V_{sp\sigma}$ | 4.50 | $-\sqrt3/2$ | -3.90 |
| $V_{pp\sigma}$ | 7.04 | $-3/4$ | -5.28 |

All three contributions are negative, and they add to $h$ = -10.23 eV. From here on I write $b=|h|$, with $b=b_0$ at $d_0$, so that $b=b_0(d_0/d)^2$.

## (b) Promotion against bonding

In the space of $t$ and $t'$ the Hamiltonian has diagonal elements $\varepsilon_h$ and off-diagonal elements $-b$. Its lower eigenstate is the bonding orbital $(|t\rangle+|t'\rangle)/\sqrt2$, at $\varepsilon_h-b$. Two electrons in this orbital give

$$\rho_{tt}=\rho_{t't'}=\rho_{tt'}=\rho_{t't}=1.$$

Each hybrid belongs to one bond, and the elements of $\rho$ between different bonds vanish in the saturated state. The block of $\rho$ on any atom is therefore the unit matrix, which it remains when you transform back to $s,p_x,p_y,p_z$. Thus $N_s=1$ and $N_p=3$, the configuration is $sp^3$, and (1) gives $E_{\rm prom}=\Delta$.

In (2), each bond contributes $2\rho_{tt'}h=-2b$. Every other hopping integral multiplies a vanishing element of $\rho$. An atom has four bonds, each shared with a neighbour, so there are two bonds per atom and $E_{\rm bond}=-4b$. The sum is

$$\boxed{W_{\rm sat}=E_{\rm bond}+E_{\rm prom}=-4|h|+(\varepsilon_p-\varepsilon_s).} \tag{4}$$

This is the expectation value of the full nearest-neighbour Hamiltonian in a determinant of orthonormal bonding orbitals. By the variational principle it is an upper bound on the ground-state value of $W$.

At $d_0$ you obtain

$$W_{\rm sat}=-40.91\ \text{eV}+8.50\ \text{eV}=-32.41\ \text{eV}$$

per atom. Promotion uses up 20.8 % of the energy gained by bonding.

The saturated bonds repay the promotion when $4b>\Delta$. Since $b$ falls as $d^{-2}$ while $\Delta$ stays fixed, this holds for $d<d_c$, where

$$d_c=d_0\sqrt{\frac{4b_0}{\Delta}}=3.40\ \text{Å}.$$

## (c) Repulsion and cohesive energy

With two repulsive pair terms per atom, the total energy of the saturated state is

$$E(d)=\Delta-4b_0\left(\frac{d_0}{d}\right)^2+2\phi_0\left(\frac{d_0}{d}\right)^n .$$

The promotion term is independent of $d$, so in this state it contributes neither to the pressure nor to the bulk modulus. Equilibrium requires

$$d_0E'(d_0)=8b_0-2n\phi_0=0,\qquad\text{so}\qquad \phi_0=\frac{4b_0}{n}.$$

The curvature there is

$$d_0^2E''(d_0)=-24b_0+2n(n+1)\phi_0=8(n-2)\,b_0,$$

which is positive for $n>2$.

The cubic cell has edge $4d/\sqrt3$ and holds eight atoms. The volume per atom is then $\Omega=8d^3/(3\sqrt3)$, which at $d_0$ is $\Omega_0$ = 5.733 Å³. Because $\Omega\propto d^3$ and $E'(d_0)=0$, the bulk modulus is

$$B=\Omega\,\frac{\partial^2E}{\partial\Omega^2}\bigg|_{\Omega_0}=\frac{d_0^2E''(d_0)}{9\Omega_0}=\frac{8(n-2)\,b_0}{9\Omega_0}. \tag{5}$$

Your elastic constants enter here. An equal strain $e$ along the three cubic axes produces the stress $(C_{11}+2C_{12})e$ and the relative volume change $3e$. Therefore

$$B=\frac{C_{11}+2C_{12}}{3}=442\ \text{GPa}=2.761\ \text{eV}/\text{Å}^3 .$$

With $\Omega_0B$ = 15.83 eV and $b_0$ = 10.23 eV, equation (5) yields

$$n=2+\frac{9\Omega_0B}{8b_0}=3.74.$$

The repulsion is $\phi_0$ = 10.94 eV per bond, or 21.87 eV per atom. I count the cohesive energy as positive for a bound crystal, so that

$$E_{\rm coh}=-E(d_0)=4b_0\left(1-\frac2n\right)-\Delta. \tag{6}$$

| Term | Energy per atom (eV) |
|---|---|
| Bond energy, $-4b_0$ | -40.91 |
| Promotion, $\Delta$ | 8.50 |
| Repulsion, $8b_0/n$ | 21.87 |
| Total, $-E_{\rm coh}$ | -10.54 |

The model crystal is bound by 10.54 eV per atom. Bonding and repulsion together gain 19.04 eV, of which promotion takes 44.6 %. By (6), the condition for binding at equilibrium is $4b_0(1-2/n)>\Delta$, which is stricter than the condition $4b_0>\Delta$ of part (b).

## (d) Releasing the saturation

The on-site element $-\Delta/4$ couples different bonds, and it has no effect on (4) because the saturated state has no density-matrix element between them. To include it, let $P$ be the projector on all $s$ orbitals, and let $S$ exchange the two hybrids of every bond, so that $S^2=1$. The reduced model is

$$H=\varepsilon_p-\Delta P-bS .$$

For $\Delta=0$ its ground state is the saturated state, and for any $\Delta$ that state still has the energy (4).

The primitive cell holds two atoms, so there are eight Bloch states at each wave vector $\mathbf k$, two of them of $s$ type. Each $s$ orbital has the amplitude $1/2$ on each of its hybrids. Hence $S$ connects the two $s$ states with an element of modulus

$$x=\frac14\left|\sum_{j=1}^4 e^{i\mathbf k\cdot\mathbf n_jd}\right|\le1 .$$

Choose the two combinations $u$ of these states that diagonalise $PSP$, with eigenvalues $\xi=\pm x$. For $x<1$, each defines a normalised pure $p$ state $v$ through $Su=\xi u+\sqrt{1-\xi^2}\,v$. From $S^2=1$ it follows that $Sv=\sqrt{1-\xi^2}\,u-\xi v$. Each pair $u,v$ is thus closed under $H$, with the block

$$H-\varepsilon_p=\begin{pmatrix}-\Delta-b\xi&-b\sqrt{1-\xi^2}\\-b\sqrt{1-\xi^2}&b\xi\end{pmatrix}.$$

The two blocks give the four energies $\varepsilon_p-\Delta/2-R_\pm$ and $\varepsilon_p-\Delta/2+R_\pm$, where

$$R_\pm=\sqrt{b^2+\Delta^2/4\pm b\Delta x}\,.$$

These extend to $x=1$ by continuity. The remaining four states are pure $p$. Since $S$ is traceless both in the whole space and in each block, two of them lie at $\varepsilon_p-b$ and two at $\varepsilon_p+b$.

I now take $\Delta<2b$, which our data satisfy with $\Delta/b_0$ = 0.831. Then $R_\pm\ge b-\Delta/2$, so four bands lie at or below $\varepsilon_p-b$ and the other four at or above $\varepsilon_p+b-\Delta$. The lower four are filled. With two electrons per state and two atoms per cell, the energy per atom is the sum of these four band energies, averaged over the Brillouin zone. Subtracting the free-atom energy $4\varepsilon_p-2\Delta$ gives

$$W=\Delta-2b-\langle g\rangle,\qquad g=R_++R_- , \tag{7}$$

where the brackets denote the zone average.

You can bound this average without integrating. In $x^2$ the twelve cross terms are plane waves of nonzero lattice vectors and average to zero, which leaves $\langle x^2\rangle=4/16=1/4$. As a function of $y=x^2$,

$$g(y)^2=2\left(b^2+\frac{\Delta^2}{4}\right)+2\sqrt{\left(b^2+\frac{\Delta^2}{4}\right)^2-b^2\Delta^2y}\,.$$

The right side is positive and concave on $0\le y\le1$, so its square root $g$ is concave too. Jensen's inequality gives $\langle g\rangle\le g(1/4)$. A concave function lies above its chord, which gives $\langle g\rangle\ge\frac34g(0)+\frac14g(1)$, with $g(1)=2b$. The energy lowering $D=W_{\rm sat}-W=\langle g\rangle-2b$ therefore obeys

$$\frac32\left(\sqrt{b^2+\frac{\Delta^2}{4}}-b\right)\le D\le g(1/4)-2b .$$

At $d_0$ this places $D$ between 1.27 eV and 1.33 eV per atom. Within the reduced model, (4) lies above the ground state by between 3.9 % and 4.1 % of $|W_{\rm sat}|$.

To divide the change between promotion and bonding, expand $g$, which is even in $\Delta$:

$$g=2b+\frac{\Delta^2(1-x^2)}{4b}+O(\Delta^4/b^3).$$

With $\langle x^2\rangle=1/4$, equation (7) becomes

$$W=-4b+\Delta-\frac{3\Delta^2}{16b}+O(\Delta^4/b^3). \tag{8}$$

Equation (4) is thus the ground-state energy of the reduced model through first order in $\Delta/b$. The second-order lowering at $d_0$ is 1.32 eV, which lies between the two bounds.

By the Hellmann–Feynman theorem, $\partial W/\partial\Delta=N_p-2$ at fixed $b$, and $b\,\partial W/\partial b=E_{\rm bond}$ at fixed $\Delta$. To the order kept in (8), you then find at $d_0$

$$N_p=3-\frac{3\Delta}{8b_0}=2.69,$$

$$E_{\rm prom}=\Delta-\frac{3\Delta^2}{8b_0}=5.85\ \text{eV},$$

$$E_{\rm bond}=-4b_0+\frac{3\Delta^2}{16b_0}=-39.59\ \text{eV}.$$

To this order each atom returns 0.31 of an electron from $p$ to $s$, saving twice as much promotion energy as it loses in bond energy. The promotion energy falls by 31 %, while the sum of the two energies moves by 4.1 %, from -32.41 eV to -33.74 eV per atom.